# Exposure Latitude from the Logarithmic Image Slope at a Resist Edge: a numerical check

```python
"""
Result under test: a constant-threshold edge, dose * I(x) = threshold, obeys
    d x / d ln(dose) = -1 / L,     L = d ln I / dx at the printed edge.
For a symmetric dark line of width w, NILS = w*|L| and the full dose range
for a width tolerance +-eta*w is eta*NILS of the nominal dose (leading order).
I is relative to a clear field; lengths are in nm, doses in mJ/cm2.
The image is built from mask diffraction orders and a sum over source points;
edges are found by root search and compared with the derived slopes.
"""
import numpy as np
import sympy as sp
from scipy.constants import h, c, e
from scipy.integrate import quad
from scipy.optimize import brentq

# Example: rough regime of water-immersion ArF lithography
wavelength, aperture, pitch, width = 193.0, 1.35, 100.0, 50.0
dose0 = 25.0
n_water, n_resist = 1.44, 1.70
pole_half_width = 0.10
blur = 10.0                  # Gaussian standard deviation, nm
defocus = 50.0               # nm
flare = 0.02                 # uniform background, fraction of clear field
absorption = 1.2e-3          # natural-log intensity coefficient, 1/nm
thickness = 100.0            # nm
reflectance = 0.005          # resist/substrate intensity reflectance
bleach = 0.05                # exposure rate constant, cm2/mJ
eta = 0.10

k = 2 * np.pi / pitch
order_step = wavelength / (pitch * aperture)
pole_center = order_step / 2
offsets = ((np.arange(40) + 0.5) / 40 * 2 - 1) * pole_half_width
source = np.concatenate((pole_center + offsets, -pole_center - offsets))
orders = np.arange(-3, 4)
mask_orders = np.array([
    quad(lambda x: np.cos(k * n * x), width / 2, pitch - width / 2)[0] / pitch
    for n in orders])


def make_image(z):
    """Image at defocus z from a sum over independent source points."""
    pupil = source[:, None] + orders[None, :] * order_step
    passed = np.abs(pupil) <= 1
    safe = np.where(passed, pupil, 0.0)
    kz = 2 * np.pi / wavelength * np.sqrt(n_water**2 - (aperture * safe)**2)
    amplitudes = mask_orders * passed * np.exp(1j * kz * z)

    def image(x):
        field = amplitudes @ np.exp(1j * k * orders * x)
        return float(np.mean(np.abs(field)**2))
    return image


image = make_image(0.0)
threshold = dose0 * image(width / 2)

# Closed two-beam image and derivatives of its logarithm
xs = sp.symbols('x', real=True)
a0 = 1 - width / pitch
a1 = -np.sin(np.pi * width / pitch) / np.pi
closed_expr = a0**2 + a1**2 + 2 * a0 * a1 * sp.cos(k * xs)
closed = sp.lambdify(xs, closed_expr, 'numpy')
log_derivs = [sp.lambdify(xs, sp.diff(sp.log(closed_expr), xs, j), 'numpy')
              for j in (1, 2, 3)]
for x in np.linspace(0, pitch, 23):
    assert abs(image(x) - closed(x)) < 1e-9


def printed_width(dose):
    return 2 * brentq(lambda x: dose * image(x) - threshold, 5, 45, xtol=1e-12)


# Dose response at three printed widths, searched edges against log-slope
step = 1e-4
slope_rows = []
for target in (40.0, 50.0, 60.0):
    dose = threshold / image(target / 2)
    response = (printed_width(dose * np.exp(step))
                - printed_width(dose * np.exp(-step))) / (2 * step)
    slope = float(log_derivs[0](target / 2))
    assert abs(response * slope / (-2) - 1) < 1e-5
    slope_rows.append((target, dose, slope, response))

u1, u2, u3 = [float(f(width / 2)) for f in log_derivs]
nils = width * u1

# Asymmetric image: signs, unequal slopes, centre motion and curvature
asym_expr = 0.35 - 0.30 * sp.cos(k * xs) + 0.08 * sp.sin(2 * k * xs)
asym = sp.lambdify(xs, asym_expr, 'numpy')
asym_d1 = sp.lambdify(xs, sp.diff(sp.log(asym_expr), xs), 'numpy')
asym_d2 = sp.lambdify(xs, sp.diff(sp.log(asym_expr), xs, 2), 'numpy')


def asym_edges(log_dose):
    level = 0.36 * np.exp(-log_dose)
    return np.array([brentq(lambda x: asym(x) - level, lo, hi, xtol=1e-12)
                     for lo, hi in ((-37.5, -12.5), (12.5, 37.5))])


edges = asym_edges(0.0)
moves = (asym_edges(step) - asym_edges(-step)) / (2 * step)
asym_slopes = asym_d1(edges)
assert np.allclose(moves, -1 / asym_slopes, rtol=1e-5)
width_rate, center_rate = moves[1] - moves[0], moves.mean()
assert abs(width_rate + np.sum(1 / np.abs(asym_slopes))) < 1e-3
assert abs(center_rate) > 1.0
s2 = 5e-3
bend = (asym_edges(s2) - 2 * edges + asym_edges(-s2)) / s2**2
assert np.allclose(bend, -asym_d2(edges) / asym_slopes**3, rtol=1e-2)


# Exposure latitude by searching for doses that print the width limits
def dose_for_width(target):
    return brentq(lambda d: printed_width(d) - target,
                  0.7 * dose0, 1.4 * dose0, xtol=1e-10)


def searched_latitude(tol):
    high = dose_for_width(width * (1 - tol))
    low = dose_for_width(width * (1 + tol))
    return (high - low) / dose0, low, high


latitude, dose_low, dose_high = searched_latitude(eta)
delta = eta * width / 2
latitude_cubic = (2 * delta * u1
                  + delta**3 / 3 * (u3 - 3 * u1 * u2 + u1**3))
assert abs(latitude / latitude_cubic - 1) < 1e-3
assert abs(searched_latitude(0.01)[0] / (0.01 * nils) - 1) < 5e-4

# Linear blur by quadrature against its Fourier factor
nodes, weights = np.polynomial.hermite.hermgauss(40)
weights = weights / np.sqrt(np.pi)
blur_factor = np.exp(-(k * blur)**2 / 2)
for x in (0.0, 13.0, 25.0, 41.0):
    blurred = np.sum(weights * closed(x - np.sqrt(2) * blur * nodes))
    expected = a0**2 + a1**2 + 2 * a0 * a1 * blur_factor * np.cos(k * x)
    assert abs(blurred - expected) < 1e-10
nils_blur = nils * blur_factor   # mean intensity at this edge is unchanged


# Saturating local exposure, with and without subsequent blur
def response_nils(sigma):
    def acid(x, dose):
        local = closed(x - np.sqrt(2) * sigma * nodes)
        return np.sum(weights * (1 - np.exp(-bleach * dose * local)))
    level = acid(width / 2, dose0)

    def acid_width(dose):
        return 2 * brentq(lambda x: acid(x, dose) - level, 5, 45, xtol=1e-12)
    rate = (acid_width(dose0 * np.exp(step))
            - acid_width(dose0 * np.exp(-step))) / (2 * step)
    return -2 * width / rate


nils_local = response_nils(0.0)
nils_saturated = response_nils(blur)
assert abs(nils_local / nils - 1) < 1e-5
points = width / 2 - np.sqrt(2) * blur * nodes
local_image = closed(points)
local_slope = -2 * a0 * a1 * k * np.sin(k * points)
kernel = weights * np.exp(-bleach * dose0 * local_image)
nils_ratio = width * np.sum(kernel * local_slope) / np.sum(kernel * local_image)
assert abs(nils_saturated / nils_ratio - 1) < 1e-5
assert abs(nils_saturated / nils_blur - 1) > 0.05

# Other neglected effects, as separate estimates. The bottom width counts only
# dose loss in the unblurred image, without defocus through the film. The photon
# noise assumes a lateral blur and complete averaging through the film depth.
defocused = make_image(defocus)
dx = 1e-3
nils_defocus = width * (np.log(defocused(width / 2 + dx))
                        - np.log(defocused(width / 2 - dx))) / (2 * dx)
edge_image = image(width / 2)
flare_factor = (1 - flare) * edge_image / ((1 - flare) * edge_image + flare)
nils_flare = nils * flare_factor
nils_combined = nils * blur_factor * (nils_defocus / nils) * flare_factor
sin_resist = wavelength / (2 * pitch * n_resist)
cos_resist = np.sqrt(1 - sin_resist**2)
tm_left = np.array([cos_resist, 0.0, sin_resist])
tm_right = np.array([cos_resist, 0.0, -sin_resist])
tm_factor = float(tm_left @ tm_right)
nils_unpolarized = nils * (1 + tm_factor) / 2
optical_depth = absorption * thickness / cos_resist
bottom_width = printed_width(dose0 * np.exp(-optical_depth))
standing_swing = 2 * np.sqrt(reflectance)
standing_edge = standing_swing / u1
photon_energy = h * c / (wavelength * 1e-9)
photons_nm2 = threshold * 10 / photon_energy * 1e-18
absorbed_nm2 = photons_nm2 * (1 - np.exp(-optical_depth))
noise_area = 4 * np.pi * blur**2
dose_noise = 1 / np.sqrt(absorbed_nm2 * noise_area)
noise_edge = dose_noise * width / nils_blur

print(f"wavelength {wavelength:.0f} nm; aperture {aperture:.2f}")
print(f"pitch {pitch:.0f} nm; line width {width:.0f} nm")
print(f"dipole centre {pole_center:.4f}, half-width {pole_half_width:.2f}"
      " (pupil units)")
print(f"order amplitudes a0 {a0:.4f}, a1 {a1:.4f}")
print(f"edge intensity {edge_image:.4f} of clear field")
print(f"nominal dose {dose0:.2f} mJ/cm2; threshold {threshold:.3f} mJ/cm2")
print(f"log-slope at edge {u1:.5f} 1/nm; NILS {nils:.4f}")
print(f"second log derivative {u2:.4e} 1/nm2; third {u3:.4e} 1/nm3")
print(f"edge shift for +1% dose, linear law {-0.01/u1:.4f} nm")
for target, dose, slope, response in slope_rows:
    print(f"printed {target:.0f} nm: dose {dose:.2f} mJ/cm2, "
          f"L {slope:.5f} 1/nm, dw/dlnD {response:.2f} nm")
for fraction in (-0.10, -0.05, 0.01, 0.05, 0.10):
    found = printed_width(dose0 * (1 + fraction))
    print(f"dose {100*fraction:+.0f}%: searched width {found:.3f} nm, "
          f"linear {width-2*fraction/u1:.3f} nm")
print(f"latitude for +-10% width: eta*NILS {100*eta*nils:.2f} %")
print(f"latitude with cubic term {100*latitude_cubic:.2f} %")
print(f"latitude by dose search {100*latitude:.2f} %")
print(f"dose limits {dose_low:.3f} to {dose_high:.3f} mJ/cm2")
print(f"dose margins {100*(dose_low/dose0-1):+.2f} %, "
      f"{100*(dose_high/dose0-1):+.2f} %")
print(f"asymmetric test: left edge {edges[0]:.3f} nm, right {edges[1]:.3f} nm")
print(f"asymmetric slopes {asym_slopes[0]:.5f}, {asym_slopes[1]:.5f} 1/nm")
print(f"asymmetric dw/dlnD {width_rate:.2f} nm; "
      f"centre rate {center_rate:.2f} nm")
print(f"acid blur {blur:.0f} nm: factor {blur_factor:.4f}, "
      f"NILS {nils_blur:.3f}")
print(f"defocus {defocus:.0f} nm (water index {n_water:.2f}): "
      f"NILS {nils_defocus:.3f}")
print(f"flare {100*flare:.0f} %: NILS {nils_flare:.3f}")
print(f"blur, defocus and flare together: NILS {nils_combined:.3f}, "
      f"eta*NILS {100*eta*nils_combined:.1f} %")
print(f"resist index {n_resist:.2f}: beam angle "
      f"{np.degrees(np.arcsin(sin_resist)):.2f} deg")
print(f"TM interference factor {tm_factor:.3f}; "
      f"unpolarized NILS {nils_unpolarized:.3f}")
print(f"exposure constant {bleach:.3f} cm2/mJ; "
      f"local saturating response NILS {nils_local:.4f}")
print(f"saturation then blur: effective NILS {nils_saturated:.3f}")
print(f"absorption {1000*absorption:.2f} 1/um; thickness {thickness:.0f} nm")
print(f"optical depth {optical_depth:.4f}; bottom width {bottom_width:.2f} nm")
print(f"substrate reflectance {100*reflectance:.2f} %: dose swing "
      f"+-{100*standing_swing:.1f} %, edge +-{standing_edge:.2f} nm (linear)")
print(f"photon energy {photon_energy/e:.3f} eV")
print(f"edge photons {photons_nm2:.1f} per nm2; "
      f"absorbed {absorbed_nm2:.2f} per nm2")
print(f"noise averaging area {noise_area:.0f} nm2")
print(f"photon dose noise {100*dose_noise:.2f} %; "
      f"edge noise {noise_edge:.3f} nm rms")
print("PASS")
```

Running it gives:

```
wavelength 193 nm; aperture 1.35
pitch 100 nm; line width 50 nm
dipole centre 0.7148, half-width 0.10 (pupil units)
order amplitudes a0 0.5000, a1 -0.3183
edge intensity 0.3513 of clear field
nominal dose 25.00 mJ/cm2; threshold 8.783 mJ/cm2
log-slope at edge 0.05693 1/nm; NILS 2.8464
second log derivative -3.2408e-03 1/nm2; third 1.4424e-04 1/nm3
edge shift for +1% dose, linear law -0.1757 nm
printed 40 nm: dose 34.72 mJ/cm2, L 0.07519 1/nm, dw/dlnD -26.60 nm
printed 50 nm: dose 25.00 mJ/cm2, L 0.05693 1/nm, dw/dlnD -35.13 nm
printed 60 nm: dose 19.53 mJ/cm2, L 0.04230 1/nm, dw/dlnD -47.28 nm
dose -10%: searched width 53.913 nm, linear 53.513 nm
dose -5%: searched width 51.850 nm, linear 51.757 nm
dose +1%: searched width 49.652 nm, linear 49.649 nm
dose +5%: searched width 48.326 nm, linear 48.243 nm
dose +10%: searched width 46.801 nm, linear 46.487 nm
latitude for +-10% width: eta*NILS 28.46 %
latitude with cubic term 28.92 %
latitude by dose search 28.93 %
dose limits 21.896 to 29.129 mJ/cm2
dose margins -12.41 %, +16.51 %
asymmetric test: left edge -25.346 nm, right 26.134 nm
asymmetric slopes -0.08025, 0.02458 1/nm
asymmetric dw/dlnD -53.14 nm; centre rate -14.11 nm
acid blur 10 nm: factor 0.8209, NILS 2.337
defocus 50 nm (water index 1.44): NILS 2.771
flare 2 %: NILS 2.690
blur, defocus and flare together: NILS 2.150, eta*NILS 21.5 %
resist index 1.70: beam angle 34.59 deg
TM interference factor 0.356; unpolarized NILS 1.929
exposure constant 0.050 cm2/mJ; local saturating response NILS 2.8464
saturation then blur: effective NILS 2.575
absorption 1.20 1/um; thickness 100 nm
optical depth 0.1458; bottom width 55.54 nm
substrate reflectance 0.50 %: dose swing +-14.1 %, edge +-2.48 nm (linear)
photon energy 6.424 eV
edge photons 85.3 per nm2; absorbed 11.57 per nm2
noise averaging area 1257 nm2
photon dose noise 0.83 %; edge noise 0.177 nm rms
PASS
```
